# Diffusion-limited $R_0A$ and zero-bias detectivity of an n⁺p photodiode

I want the zero-bias resistance–area product of an n⁺p diode whose dark current comes from diffusion in the p base, and then the detectivity that this resistance allows. I keep the base thickness general, so that the long base and the thin base come out as two limits of one formula.

## Premises and conventions

The p base occupies $0<x<d$. The plane $x=0$ is the edge of the depletion region, and $x=d$ is the back of the base. The junction area is $A$. The voltage $V$ is positive in forward bias, and the current density $J$ is positive when it flows in the forward direction, from p to n. The elementary charge is $q>0$, and $T$ is the temperature.

I assume the following.

1. The problem is one-dimensional. The base is uniformly doped and nondegenerate, with equilibrium hole density $N_a$, so the equilibrium electron density is $n_0=n_i^2/N_a$.
2. Injection is low. Electrons in the neutral base then move by diffusion with coefficient $D_n$, and their net recombination rate per volume is $(n-n_0)/\tau$.
3. The quasi-Fermi levels are flat across the depletion region, so $n(0)=n_0e^{qV/kT}$.
4. The back reflects electrons: $dn/dx=0$ at $x=d$.
5. Hole injection into the n⁺ side, generation and recombination in the depletion region, surface leakage and series resistance are left out.

The diffusion length is $L=\sqrt{D_n\tau}$.

## The electron profile in the dark

I write $\Delta n=n-n_0$. In steady state the divergence of the diffusion flux balances recombination:

$$D_n\frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{\tau}\quad\Longrightarrow\quad \frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{L^2}.$$

The general solution, written from the back plane, is

$$\Delta n=a\cosh\frac{d-x}{L}+b\sinh\frac{d-x}{L}.$$

Its slope at $x=d$ is $-b/L$, so the reflecting back requires $b=0$. The value at $x=0$ fixes $a$. Hence

$$\Delta n(x)=n_0\left(e^{qV/kT}-1\right)f(x),\qquad f(x)=\frac{\cosh[(d-x)/L]}{\cosh(d/L)}. \tag{1}$$

## The saturation current density

Electrons injected in forward bias move towards $+x$. Their charge is negative, so the conventional current points towards $-x$, which is the forward direction. With my sign convention,

$$J=-qD_n\left.\frac{d\Delta n}{dx}\right|_{x=0}.$$

From (1), $-f'(0)=\tanh(d/L)/L$, which gives

$$J=J_0\left(e^{qV/kT}-1\right),\qquad J_0=\frac{qD_nn_0}{L}\tanh\frac dL .$$

Since $D_n/L=L/\tau$, it helps to define a length

$$\ell=L\tanh\frac dL, \tag{2}$$

and to write

$$J_0=\frac{q\,n_i^2}{N_a\tau}\,\ell. \tag{3}$$

The two limits follow from the behaviour of the hyperbolic tangent.

**Long base, $d\gg L$.** Here $\tanh(d/L)\to1$ and $\ell\to L$. With $L/\tau=\sqrt{D_n/\tau}$,

$$J_0\to\frac{q\,n_i^2}{N_a}\sqrt{\frac{D_n}{\tau}}.$$

**Thin base, $d\ll L$.** Here $\tanh u=u-u^3/3+\dots$ with $u=d/L$, so $\ell\to d$ and

$$J_0\to\frac{q\,n_i^2\,d}{N_a\tau}.$$

The diffusion coefficient has dropped out of the thin-base result.

For any finite $d$, I can also order these lengths. The derivative of $\tanh u$ is $1/\cosh^2u$, which is below 1 for $u>0$, so $\tanh u<u$. Also $\tanh u<1$. Therefore $\ell$ is smaller than both $d$ and $L$. The same derivative gives $d\ell/dd=1/\cosh^2(d/L)>0$, so thinning the base lowers $J_0$ at fixed material parameters.

## What the length $\ell$ means

I now show that $f(x)$ is the fraction of electrons generated at $x$ that the junction collects. This ties the dark current to the photocurrent.

Let some source generate electrons at rate $G(x)$ per volume, and let $m(x)$ be the electron density it adds. At fixed voltage the density at the depletion edge is fixed, so $m(0)=0$. The back still reflects, so $m'(d)=0$. In steady state

$$D_nm''-\frac m\tau+G=0.$$

I multiply by $f$ and integrate over the base. Two integrations by parts give

$$\int_0^d f\left(D_nm''-\frac m\tau\right)dx
=D_n\big[fm'-f'm\big]_0^d+\int_0^d m\left(D_nf''-\frac f\tau\right)dx .$$

The last integral vanishes because $f''=f/L^2$. At the back, $m'(d)=0$ and $f'(d)=0$. At the front, $m(0)=0$ and $f(0)=1$. What remains is $-D_nm'(0)$, so

$$D_nm'(0)=\int_0^d G(x)f(x)\,dx. \tag{4}$$

The left side is the electron flux per area that leaves the base through the junction. The function $f$ is thus the collection fraction.

I apply this to thermal generation. The net recombination rate $(n-n_0)/\tau$ splits into recombination $n/\tau$ and generation $g=n_0/\tau$. In strong reverse bias $n(0)\to0$, so the full density $n$ obeys the conditions placed on $m$, with $G=g$. Equation (4) then gives a collected current density

$$qg\int_0^d f\,dx=qgL\tanh\frac dL=qg\ell=J_0 .$$

This is (3) again, obtained by another route. The length $\ell$ is the thickness of base whose thermal generation, if fully collected, would supply the saturation current.

Equation (1) also shows that $f(x)\ge1/\cosh(d/L)$ everywhere in the base. When $d\ll L$ this bound tends to 1. A thin base then collects nearly every electron generated in it, while the volume that generates thermal electrons shrinks with $d$.

## The zero-bias resistance–area product

By definition,

$$R_0A=\left(\left.\frac{dJ}{dV}\right|_{V=0}\right)^{-1}.$$

The depletion edge moves with voltage, so $d$, and with it $J_0$, may depend on $V$. Differentiating the product gives

$$\frac{dJ}{dV}=\frac{dJ_0}{dV}\left(e^{qV/kT}-1\right)+J_0\frac{q}{kT}e^{qV/kT}.$$

The first term vanishes at $V=0$. It is therefore enough to use the neutral base thickness at zero bias, and

$$R_0A=\frac{kT}{qJ_0}=\frac{kT\,N_a\tau}{q^2n_i^2\,\ell}. \tag{5}$$

The limits are

$$R_0A\to\frac{kT\,N_a}{q^2n_i^2}\sqrt{\frac{\tau}{D_n}}\quad(d\gg L),\qquad
R_0A\to\frac{kT\,N_a\tau}{q^2n_i^2\,d}\quad(d\ll L).$$

## The noise at zero bias

In the dark and at $V=0$ the diode is in thermal equilibrium. I take frequencies $\nu$ with $h\nu\ll kT$, low enough that the real part of the diode's admittance equals $1/R_0$. Nyquist's theorem then gives the one-sided spectral density of the short-circuit current noise. With $I_0=J_0A$ and $R_0=kT/(qI_0)$,

$$S_I=\frac{4kT}{R_0}=4qI_0. \tag{6}$$

I check the factor 4 by counting electrons. Thermally generated electrons leave the base for the n⁺ side at the mean rate $g\ell A=I_0/q$. The net current is zero at equilibrium, so electrons from the n⁺ side enter the base and recombine there at the same mean rate. I treat the two kinds of event as independent Poisson processes.

In a time $t\gg\tau$ each process has a mean count $I_0t/q$ and a variance equal to that mean. The variance of the difference is $2I_0t/q$. The average current over the window is $q/t$ times the difference, so its variance is

$$\frac{q^2}{t^2}\,\frac{2I_0t}{q}=\frac{2qI_0}{t}.$$

On the spectral side, averaging over a window $t$ multiplies the amplitude at frequency $\nu$ by $\sin(\pi\nu t)/(\pi\nu t)$. For a flat spectral density the variance is

$$S_I\int_0^\infty\left(\frac{\sin\pi\nu t}{\pi\nu t}\right)^2d\nu
=\frac{S_I}{\pi t}\int_0^\infty\frac{\sin^2z}{z^2}\,dz=\frac{S_I}{2t},$$

because the integral over $z$ equals $\pi/2$. Equating the two variances gives $S_I=4qI_0$, in agreement with (6). The net dark current is zero, but the two opposing streams each contribute $2qI_0$ to the noise.

## The detectivity

Monochromatic light of vacuum wavelength $\lambda$ and power $P$ falls on the area $A$. It delivers $P\lambda/(hc)$ photons per second. Let $\eta$ be the number of electrons passed to the external short circuit per incident photon. The magnitude of the photocurrent is

$$I_{ph}=\frac{\eta q\lambda}{hc}P .$$

For modulated light, I read $P$ and $I_{ph}$ as rms values and take the modulation slow enough for the photocurrent to follow.

The noise-equivalent power $P_N$ is the power at which $I_{ph}$ equals the rms noise current in a bandwidth $\Delta\nu$:

$$\frac{\eta q\lambda}{hc}P_N=\sqrt{\frac{4kT\,\Delta\nu}{R_0}} .$$

I leave out amplifier noise and the shot noise of the photocurrent, including any background photocurrent. The detectivity is defined as $D^*=\sqrt{A\,\Delta\nu}/P_N$. Substituting $P_N$, the bandwidth cancels, and the area combines with $R_0$:

$$D^*=\frac{\eta q\lambda}{hc}\sqrt{\frac{R_0A}{4kT}}. \tag{7}$$

With (5), the factors $kT$ and $q$ cancel as well:

$$D^*=\frac{\eta\lambda}{2hc\,n_i}\sqrt{\frac{N_a\tau}{\ell}}
=\frac{\eta\lambda}{2hc}\,\frac{1}{\sqrt{g\ell}}. \tag{8}$$

The detectivity is thus set by the quantum efficiency and by the thermal generation per area that the junction collects. Temperature enters through the material parameters.

The omission of photocurrent shot noise has a definite condition. A mean photocurrent $\bar I$ adds $2q\bar I$ to $4qI_0$, so I need $\bar I\ll2I_0$. For a mean photocurrent equal to the rms noise current, $\bar I=\sqrt{4qI_0\Delta\nu}$, and the ratio is

$$\frac{\bar I}{2I_0}=\sqrt{\frac{q\,\Delta\nu}{I_0}}. \tag{9}$$

For two bases 1 and 2 of the same material, at the same wavelength, (8) gives

$$\frac{D_2^*}{D_1^*}=\frac{\eta_2}{\eta_1}\sqrt{\frac{\ell_1}{\ell_2}}. \tag{10}$$

If base 2 is the thinner one, it has the higher detectivity as long as $\eta_2/\eta_1>\sqrt{\ell_2/\ell_1}$.

## Numerical illustration: a germanium model diode at 250 K

I take the compiled band gap of Ge, 0.66 eV at 300 K (listed by Wing, 2021), and assume that the model keeps this gap at 250 K. I also assume effective densities of states $N_c=$ 8 × 10¹⁸ cm⁻³ and $N_v=$ 5 × 10¹⁸ cm⁻³ at the operating temperature. For nondegenerate carriers,

$$n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT},$$

which gives $n_i=$ 1.41 × 10¹² cm⁻³.

The other assumed parameters are $N_a=$ 10¹⁶ cm⁻³, $D_n=$ 80 cm²/s, $\tau=$ 10⁻⁶ s and $\eta=$ 0.7. I use the same $\eta$ for both bases, so the comparison isolates the effect of noise. The wavelength is 1300 nm. Its photon energy, 0.954 eV, lies above the model's gap.

The equilibrium electron density in the base is $n_0=$ 1.98 × 10⁸ cm⁻³, and the diffusion length is $L=$ 0.0894 mm. I compare neutral bases of 0.5 mm and 0.005 mm, for which $d/L$ is 5.59 and 0.0559. Equations (2), (3), (5) and (7) give:

| Quantity | Long base | Thin base |
|---|---|---|
| $\ell$ (mm) | 0.0894 | 0.00499 |
| $J_0$ (A/cm²) | 2.84 × 10⁻⁷ | 1.59 × 10⁻⁸ |
| $R_0A$ (Ω cm²) | 7.59 × 10⁴ | 1.36 × 10⁶ |
| $D^*$ (cm Hz$^{1/2}$/W) | 1.72 × 10¹² | 7.28 × 10¹² |

For the thin base, the full $R_0A$ exceeds the thin-base formula by 0.10 percent. The collection fraction in that base is at least 0.9984.

For a junction area of 0.01 cm² and a bandwidth of 1 Hz, the noise-equivalent power is 5.81 × 10⁻¹⁴ W with the long base and 1.37 × 10⁻¹⁴ W with the thin one. The ratio (9) is 7.5 × 10⁻⁶ and 3.2 × 10⁻⁵ respectively, so at these signal levels the photocurrent shot noise is small beside the equilibrium noise.

At equal quantum efficiency, the thin base raises the model's $R_0A$ by a factor of 17.9 and its detectivity by a factor of 4.23. By (10), the thin diode would keep its advantage over the long one down to a quantum efficiency of 0.165.